# Designing a triangular-field GaN drift layer for 1200 V

## Problem

A vertical GaN power device must block 1200 V across a reverse-biased p+/n junction. The voltage is carried by a uniformly doped n-type drift layer lying between the p+ region and a heavily doped n+ substrate. The relative permittivity is 8.9, and the field may nowhere exceed \(E_c=3.3\) MV/cm.

(a) Find the thickness \(W\) and donor density \(N\) for which the field equals \(E_c\) at the junction and falls to zero just at the substrate when the voltage is 1200 V.

(b) How much voltage does the layer block if its doping is 10% too high or too low, with the thickness unchanged?

(c) What is its resistance per area in the conducting state, and is the triangular field the choice that makes this resistance least?

(d) How far can a fixed limit of 3.3 MV/cm be trusted for this layer?

The geometry is planar, so that all quantities depend on one coordinate \(x\), which runs from the junction (\(x=0\)) into the drift layer. The p+ side is doped so much more heavily than the n side that its share of the voltage is neglected. \(V\) denotes the total drop across the junction, which is the applied reverse voltage plus the built-in voltage. The latter is roughly 3 V in GaN, or 0.25% of 1200 V, and is ignored.

## First estimate by scaling

If the field were near \(E_c\) through the whole layer, the voltage would be about \(E_cW\), so

\[
W\sim\frac{V}{E_c}=\frac{1200\ \text{V}}{3.3\times10^{6}\ \text{V/cm}}=3.64\ \mu\text{m}.
\]

The field has to end on the donor charge of the layer. By Gauss's law the charge per area needed to end a field \(E_c\) is \(\varepsilon E_c\), where \(\varepsilon=8.9\,\varepsilon_0=7.880\times10^{-13}\) F/cm. Hence \(qNW\sim\varepsilon E_c\), with \(q\) the elementary charge, and

\[
N\sim\frac{\varepsilon E_c}{qW}\sim\frac{\varepsilon E_c^2}{qV}\approx4.5\times10^{16}\ \text{cm}^{-3}.
\]

The estimate shows how the design scales at fixed \(E_c\): doubling the voltage doubles the thickness and halves the doping. Its weak point is that it uses a uniform field for the voltage and a field that falls to zero for the charge. Both cannot hold in the same layer, so the numerical factors remain open.

## Exact solution of the model

**The field.** Under reverse bias the mobile electrons are drawn out of the drift layer, leaving the positive donor charge density \(qN\). With no electrons present to occupy them, all donors there are ionized. The field points from the positive donors towards the p+ side, along \(-x\). Writing its component as \(E_x=-E\), with \(E\ge0\) the magnitude, Gauss's law \(dE_x/dx=qN/\varepsilon\) becomes

\[
\frac{dE}{dx}=-\frac{qN}{\varepsilon},\qquad E(x)=E_c-\frac{qN}{\varepsilon}x .
\]

The integration constant is fixed by \(E(0)=E_c\).

**The two conditions.** The field must vanish at \(x=W\), which gives

\[
qNW=\varepsilon E_c .
\]

The voltage is the area under the field, a triangle of height \(E_c\) and base \(W\):

\[
V=\int_0^W E\,dx=E_cW-\frac{qN}{2\varepsilon}W^2=E_cW-\frac{E_cW}{2}=\frac{E_cW}{2}.
\]

The third step used the charge condition. Solving for \(W\), and putting it into that condition, gives

\[
W=\frac{2V}{E_c},\qquad N=\frac{\varepsilon E_c}{qW}=\frac{\varepsilon E_c^2}{2qV}.
\]

**Numbers for part (a).**

\[
W=\frac{2\times1200\ \text{V}}{3.3\times10^{6}\ \text{V/cm}}=7.273\times10^{-4}\ \text{cm}\approx7.3\ \mu\text{m},
\]

\[
N=\frac{(7.880\times10^{-13}\ \text{F/cm})(3.3\times10^{6}\ \text{V/cm})}{(1.6022\times10^{-19}\ \text{C})(7.273\times10^{-4}\ \text{cm})}\approx2.2\times10^{16}\ \text{cm}^{-3}.
\]

The numerator is a charge per area, 2.60 μC/cm², so the quotient is a number per volume, as it should be. This charge depends on \(\varepsilon\) and \(E_c\) but not on \(V\): a higher voltage spreads the same charge over a thicker layer. The field falls by 0.454 MV/cm in each micrometre.

Rounding does little harm. A layer of 7.3 μm doped at \(2.2\times10^{16}\) cm⁻³ would need slightly more than its own thickness to bring the field to zero. A small field therefore remains at the substrate, and \(E_cW-qNW^2/(2\varepsilon)\) gives 1217 V.

**The edge of the depleted region.** The solution assumed that no electrons remain for \(x<W\). In reality their density changes smoothly. Let \(\phi\ge0\) be the band bending in volts, measured from neutral material, and \(V_t=k_BT/q\) the thermal voltage, about 0.026 V at 300 K. Electrons in equilibrium with the neutral side have density \(Ne^{-\phi/V_t}\), so Poisson's equation is

\[
\phi''=\frac{qN}{\varepsilon}\left(1-e^{-\phi/V_t}\right).
\]

Multiply by \(2\phi'\) and integrate from the neutral region, where \(\phi=\phi'=0\). Since \(E=|\phi'|\),

\[
E^2=\frac{2qN}{\varepsilon}\left[\phi-V_t\left(1-e^{-\phi/V_t}\right)\right].
\]

At the junction \(\phi=V\gg V_t\), and the bracket is \(V-V_t\) instead of \(V\). The peak field is thus lowered by the fraction \(V_t/(2V)\), about one part in \(10^5\). Direct integration of Poisson's equation, with the same doping continued beyond \(W\) in place of the substrate, gives a peak field of 3.3000 MV/cm. The distance from the junction to the point where the electron density is half the donor density is 7.27 μm. The sharp edge is an excellent approximation because the Debye length \(\sqrt{\varepsilon V_t/(qN)}\), which sets the scale of the smooth edge, is only 23.9 nm.

## Comparison of the estimate and the solution

The scaling laws were right, but the estimated thickness is half the true one and the estimated doping is twice the true one. Their product is correct, because the charge condition was used correctly.

The two errors add up to a serious shortfall. In the estimated layer the field falls from \(E_c\) to zero over \(V/E_c\), so it blocks \(E_c(V/E_c)/2=V/2\), or 600 V. If the thickness alone is taken from the estimate and the doping from the solution, the field has fallen only to \(E_c/2\) at the substrate. The mean field is then \(3E_c/4\), and the layer blocks \(3V/4=900\) V. A layer of thickness \(V/E_c\) could block the full 1200 V only with a uniform field, hence with no donors, and it would then have no donor-supplied electrons to carry the current in the conducting state.

## Doping errors

For part (b), let the actual doping be \(rN\), with \(W\), \(E_c\) and \(\varepsilon\) held fixed.

If \(r>1\), the field falls more steeply and reaches zero at \(W/r\). The rest of the layer carries no voltage, and

\[
V_B=\frac12E_c\frac{W}{r}=\frac{V}{r}.
\]

If \(r<1\), the field at the substrate is still \(E_c-rqNW/\varepsilon=(1-r)E_c\). The area is now a trapezoid:

\[
V_B=\frac{W}{2}\left[E_c+(1-r)E_c\right]=\frac{E_cW}{2}(2-r)=(2-r)V .
\]

Doping 10% too high gives 1091 V, and 10% too low gives 1320 V. Within this model a doping error on the low side is therefore safe for blocking; its price is a higher resistance.

## Resistance, and a better field shape

In the conducting state electrons fill the layer again, except for about 5% of its thickness next to the p+ region, which the built-in voltage keeps depleted. This small part is ignored here. Suppose that the electrons alone carry the current, as in a transistor whose channel bypasses the p+ region. With all donors ionized and mobility \(\mu\), the resistance times area is

\[
R=\frac{W}{q\mu N}=\frac{2V}{E_c}\,\frac{2V}{\mu\varepsilon E_c^2}=\frac{4V^2}{\varepsilon\mu E_c^3}.
\]

For a rough mobility of 1000 cm²/Vs this is 0.203 mΩ cm². It covers the drift layer alone, without channel, substrate or contacts.

To answer part (c), drop the demand that the field vanish at the substrate, but keep \(V\), \(E_c\) and \(\mu\) fixed. The voltage condition \(V=E_cW-qNW^2/(2\varepsilon)\) now determines the doping for each thickness:

\[
qN=\frac{2\varepsilon(E_cW-V)}{W^2},\qquad
R=\frac{W^3}{2\varepsilon\mu(E_cW-V)} .
\]

This holds for \(V/E_c<W\le2V/E_c\). At the lower end the doping vanishes and \(R\) diverges; the upper end is the triangular design. A still thicker layer gains nothing, since its doping cannot be raised without lowering the blocking voltage, and the added part is pure series resistance. The minimum follows from

\[
\frac{d\ln R}{dW}=\frac3W-\frac{E_c}{E_cW-V}=0
\;\Rightarrow\;3E_cW-3V=E_cW
\;\Rightarrow\;W=\frac{3V}{2E_c}.
\]

There \(E_cW-V=V/2\), so

\[
R_{\min}=\frac{27V^3/(8E_c^3)}{\varepsilon\mu V}=\frac{27}{8}\,\frac{V^2}{\varepsilon\mu E_c^3}=\frac{27}{32}\,R .
\]

The doping is given by \(qN=\varepsilon V\cdot4E_c^2/(9V^2)=4\varepsilon E_c^2/(9V)\), which is 8/9 of the triangular value. In numbers, the best layer is 5.45 μm thick and doped at \(1.98\times10^{16}\) cm⁻³. At a fixed peak field it saves about 16% of the resistance, because the removed material carried little voltage but its full share of resistance. The triangular field is thus a simple design, close to the best but not the best. These numbers hold for a fixed peak field; when avalanche sets the limit instead, as in the next section, the best layer lies somewhat closer to the triangular one and the saving is somewhat smaller.

## How far the fixed field limit can be trusted

Avalanche does not begin at one universal field. Carriers must also travel far enough in a high field to multiply. Let \(\alpha_n\) and \(\alpha_p\) be the numbers of ionizing collisions per length made by an electron and by a hole. Electrons drift towards \(+x\) and holes towards \(-x\). Their current magnitudes \(J_n\) and \(J_p\) have a constant sum \(J\) in the steady state, and

\[
\frac{dJ_n}{dx}=\alpha_nJ_n+\alpha_pJ_p=(\alpha_n-\alpha_p)J_n+\alpha_pJ .
\]

Define \(D(x)=\int_0^x(\alpha_n-\alpha_p)\,dx'\). Multiplying by \(e^{-D}\) turns the equation into \((J_ne^{-D})'=\alpha_pJe^{-D}\). No holes enter from the substrate, so \(J_n(W)=J\), and integration gives

\[
Je^{-D(W)}-J_n(0)=J\int_0^W\alpha_pe^{-D}dx .
\]

Now replace \(\alpha_p\) by \(\alpha_n-D'\) and use \(\int_0^WD'e^{-D}dx=1-e^{-D(W)}\). The terms in \(e^{-D(W)}\) cancel, leaving

\[
\frac{J_n(0)}{J}=1-\int_0^W\alpha_n e^{-D}\,dx .
\]

Avalanche breakdown means that a current flows without any injected electrons, \(J_n(0)=0\). The integral then equals one.

For GaN, take the rough forms \(\alpha=a\,e^{-b/E}\), with \(a=2\times10^9\) cm⁻¹ and \(b=37\) MV/cm for electrons, and \(a=4\times10^6\) cm⁻¹ and \(b=18\) MV/cm for holes. The layer of part (a) then breaks down at a peak field of 3.20 MV/cm and a voltage of 1131 V, some 6% short of its target. Lowering or raising both values of \(b\) by 5% moves this voltage to 1031 V or 1235 V. Measured coefficients for GaN differ by more than this, and, depending on the set, the breakdown of this layer lies well below 1200 V or above it.

With the central coefficients, a triangular layer that reaches avalanche at 1200 V has a peak field of 3.18 MV/cm, a thickness of 7.55 μm and a doping of \(2.07\times10^{16}\) cm⁻³. Its peak field is below 3.20 MV/cm because the lower doping makes the field fall more slowly, so carriers travel farther at each field strength. This answers part (d): with the central coefficients 3.3 MV/cm is an optimistic limit for this layer, but a 5% rise in \(b\) already reverses the verdict, so the limit is no more certain than the coefficients. It serves for a first design, but it leaves no margin, and the blocking voltage must then be checked with ionization coefficients measured on comparable material.

## The layer beside a real device

Vertical GaN devices of this voltage class have drift layers of the order of 10 μm, doped around \(10^{16}\) cm⁻³, so the ideal layer is in the right regime but on the thin and highly doped side. A real device is also not planar everywhere: the field crowds at its edge. If the edge reaches 80% of the planar voltage, a value chosen for illustration, the planar design must aim at 1500 V. With the fixed limit of 3.3 MV/cm this gives 9.09 μm and \(1.79\times10^{16}\) cm⁻³, and the resistance rises to 0.318 mΩ cm². With the central ionization coefficients above, that limit is optimistic, so a triangular layer that avoids avalanche up to 1500 V is thicker and more lightly doped, and its resistance is higher still. The permittivity also matters: the problem gives 8.9, but along the crystal axis it may be roughly 10.4. At the same peak field the thickness is then unchanged, and the triangular design calls for \(2.61\times10^{16}\) cm⁻³.

Two effects raise the resistance of the original layer. For donors at depth \(\epsilon_d\), with spin degeneracy 2, neutrality in the conducting state reads

\[
\frac{n^2}{N-n}=\frac{N_c}{2}e^{-\epsilon_d/k_BT},\qquad N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\]

With a rough depth of 20 meV and a rough mass \(m\) of 0.2 electron masses, 96% of the donors supply free electrons at 300 K, and the resistance is 0.212 instead of 0.203 mΩ cm². Heat matters more: if the mobility falls as \(T^{-2}\), a rough law, the resistance nearly doubles between 300 K and 423 K.

Tunnelling gives one reason to prefer a p–n junction to a bare metal contact here. In a uniform field \(E_c\), a barrier of height \(B\) has width \(B/(qE_c)\), and the tunnelling probability is roughly \(e^{-S}\) with

\[
S=\frac{2\sqrt{2mB}}{\hbar}\,\frac{B}{qE_c}\int_0^1\!\sqrt{1-u}\,du=\frac{4\sqrt{2m}\,B^{3/2}}{3q\hbar E_c}.
\]

For a barrier as high as the gap, about 3.4 eV, \(S=58.0\). Tunnelling between the valence and conduction bands involves both bands, which makes the exponent smaller than this simple barrier suggests. In a symmetric two-band model with the same mass, \(\sqrt{1-u}\) is replaced by \(\sqrt{u(1-u)}\), the integral falls from \(2/3\) to \(\pi/8\), and \(S\approx34\). The probability, near \(10^{-15}\), is still many orders of magnitude below that of the metal contact considered next. For a metal contact with a barrier of about 1 eV, \(S=9.3\), a probability near \(10^{-4}\). Since a metal offers a very large supply of electrons to the barrier, a bare Schottky contact would be likely to leak heavily at this field. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
Input voltage: 1200 V
Input peak field: 3.3 MV/cm
Input relative permittivity: 8.9
Permittivity: 7.880e-13 F/cm
Elementary charge: 1.6022e-19 C
Thickness W: 7.27 um = 7.273e-04 cm
Doping N: 2.232e+16 cm^-3 = 2.232e+22 m^-3
Charge per area: 2.60 uC/cm^2
Donors per area: 1.62e+13 cm^-2
Field slope: 0.454 MV/cm per um
Poisson with electrons, peak field: 3.3000 MV/cm
Poisson with electrons, width: 7.27 um
Debye length: 23.9 nm
Rounded design (7.3 um, 2.2e16 cm^-3) blocks: 1217 V
Doping 10% high, blocks: 1091 V
Doping 10% low, blocks: 1320 V
Uniform-field thickness: 3.64 um
That thickness at same doping blocks: 900 V
Mobility (rough): 1000 cm^2/Vs
On-resistance, all donors ionized: 0.203 mOhm cm^2
Least-resistance thickness: 5.45 um
Least-resistance doping: 1.98e+16 cm^-3
Least resistance / triangular: 0.8438
Electron ionization a, b (rough): 2e+09 /cm, 37 MV/cm
Hole ionization a, b (rough): 4e+06 /cm, 18 MV/cm
Avalanche peak field of design: 3.20 MV/cm
Avalanche voltage of design: 1131 V
Same, both b 5% lower: 1031 V
Same, both b 5% higher: 1235 V
Avalanche redesign for 1200 V, peak field: 3.18 MV/cm
Avalanche redesign, thickness: 7.55 um
Avalanche redesign, doping: 2.07e+16 cm^-3
Built-in voltage (rough): 3 V, share 0.25 %
Electron mass (rough): 0.2 m0
Donor depth (rough): 20 meV
Free electrons / donors at 300 K: 0.960
On-resistance with that fraction: 0.212 mOhm cm^2
Mobility loss factor at 423 K (rough T^-2): 1.99
Doping if relative permittivity is 10.4: 2.61e+16 cm^-3
Edge efficiency (chosen): 0.8, planar voltage 1500 V
Edge-margin thickness: 9.09 um
Edge-margin doping: 1.79e+16 cm^-3
Edge-margin on-resistance: 0.318 mOhm cm^2
Tunnel exponent, gap 3.4 eV (rough): 58.0
Tunnel exponent, Schottky 1.0 eV (rough): 9.3
```
